# Potential of a periodic surface charge on a grounded dielectric film: verification in Python

```python
"""
Result under test: a sheet charge sigma*cos(q x) on top of a grounded film
(thickness h, permittivity e1), below a half-space of permittivity e2, has the
surface potential phi*cos(q x) with
    phi / sigma = G(q) = 1 / [q (e2 + e1 coth(q h))].
q: wavenumber along the sheet; z: height above the grounded plane.
Tests use dimensionless numbers; the worked example uses SI internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import j0


def sheet_response(q, h, e1, e2):
    return 1.0 / (q * (e2 + e1 / np.tanh(q * h)))


def layered_solution(q, film, e_top, buried=False):
    """Finite elements in z for unit charge per area, ground at the bottom.
    film: layers from the ground up, each
    (thickness, normal permittivity, lateral permittivity,
     inverse screening length, number of elements).
    The charge sits on the film surface, or fills the top layer if buried.
    Returns node heights, potentials and the index of the surface node."""
    n_top = 4000
    reach = 15.0 / q if q > 0 else sum(layer[0] for layer in film)
    layers = list(film) + [(reach, e_top, e_top, 0.0, n_top)]
    counts = [layer[4] for layer in layers]
    dz = np.repeat([layer[0] / layer[4] for layer in layers], counts)
    e_normal = np.repeat([layer[1] for layer in layers], counts)
    e_lateral = np.repeat([layer[2] for layer in layers], counts)
    kappa = np.repeat([layer[3] for layer in layers], counts)
    stiff = e_normal / dz
    mass = (e_lateral * q**2 + e_normal * kappa**2) * dz / 6
    diagonal = np.zeros(len(dz) + 1)
    diagonal[:-1] += stiff + 2 * mass
    diagonal[1:] += stiff + 2 * mass
    off = mass - stiff
    load = np.zeros(len(dz) + 1)
    surface = len(dz) - n_top
    if buried:
        n_layer = film[-1][4]
        load[surface - n_layer:surface] += 0.5 / n_layer
        load[surface - n_layer + 1:surface + 1] += 0.5 / n_layer
    else:
        load[surface] = 1.0
    band = np.zeros((2, len(dz)))
    band[0, 1:] = off[1:]
    band[1] = diagonal[1:]
    phi = np.concatenate([[0.0], solveh_banded(band, load[1:])])
    return np.concatenate([[0.0], np.cumsum(dz)]), phi, surface


def point_potential(r, s, h, e1, e2):
    """Image series: unit point charge on the interface, seen at height s."""
    b = (e1 - e2) / (e1 + e2)
    total = 1 / np.sqrt(r**2 + s**2)
    for n in range(1, 81):
        total = total - (1 + b) * (-b)**(n - 1) / np.sqrt(
            r**2 + (s + 2 * n * h)**2)
    return total / (2 * np.pi * (e1 + e2))


def variance_per_density(s, h, e1, e2):
    """Potential variance at height s per density of random unit charges."""
    def integrand(x):
        return x * (sheet_response(x, 1.0, e1, e2) * np.exp(-x * s / h))**2
    low = quad(integrand, 1e-9, 5.0)[0]
    high = quad(integrand, 5.0, 25.0 * h / s, limit=400)[0]
    return (low + high) / (2 * np.pi)


# --- response and film profile against finite elements -------------------
worst_response = 0.0
for e1, e2 in [(2.7, 1.0), (1.5, 4.0)]:
    for q in [0.05, 0.4, 1.5, 5.0]:
        z, phi, top = layered_solution(q, [(1.0, e1, e1, 0.0, 1000)], e2)
        G = sheet_response(q, 1.0, e1, e2)
        worst_response = max(worst_response, abs(phi[top] / G - 1))
        middle = G * np.sinh(q * z[500]) / np.sinh(q)
        assert abs(phi[500] / middle - 1) < 1e-4
        assert G < 1 / e1
    z, phi, top = layered_solution(0.0, [(1.0, e1, e1, 0.0, 1000)], e2)
    assert abs(phi[top] * e1 - 1) < 1e-8
    slope = (sheet_response(1e-4, 1.0, e1, e2) - 1 / e1) / 1e-4
    assert abs(slope / (-e2 / e1**2) - 1) < 1e-3
    z, phi, top = layered_solution(8.0, [(1.0, e1, e1, 0.0, 1000)], e2)
    assert abs(phi[top] * 8.0 * (e1 + e2) - 1) < 1e-4
assert worst_response < 1e-4

# --- two-dimensional solution for a non-sinusoidal periodic charge -------
e1, e2 = 2.7, 1.0
nx, n_film, n_rows = 64, 32, 320
dx, dz = 2 * np.pi / nx, 1.0 / n_film
cell_e = np.where(np.arange(n_rows) < n_film, e1, e2)
above = np.append(cell_e[1:], 0.0)
vertical = diags([-cell_e[1:] / dz, (cell_e + above) / dz,
                  -cell_e[1:] / dz], [-1, 0, 1])
lateral = diags([-1, -1, 2, -1, -1], [-(nx - 1), -1, 0, 1, nx - 1],
                shape=(nx, nx))
matrix = (kron(vertical, identity(nx)) * dx
          + kron(diags(0.5 * (cell_e + above) * dz), lateral) / dx)
pattern = np.exp(np.cos(dx * np.arange(nx)))
source = np.zeros((n_rows, nx))
source[n_film - 1] = pattern * dx
grid_phi = spsolve(matrix.tocsc(), source.ravel()).reshape(n_rows, nx)
response = np.full(nx // 2 + 1, 1.0 / e1)
response[1:] = sheet_response(np.arange(1, nx // 2 + 1), 1.0, e1, e2)
mode_phi = np.fft.irfft(response * np.fft.rfft(pattern), nx)
error_2d = np.max(abs(grid_phi[n_film - 1] - mode_phi)) / mode_phi.max()
assert error_2d < 3e-3  # second-order grid error

# --- energy per area from the integrated field ---------------------------
q = 1.3
G = sheet_response(q, 1.0, e1, e2)
film_energy = quad(lambda y: 0.25 * e1 * (G * q / np.sinh(q))**2
                   * (np.cosh(q * y)**2 + np.sinh(q * y)**2), 0, 1)[0]
top_energy = quad(lambda y: 0.5 * e2 * (G * q)**2 * np.exp(-2 * q * y),
                  0, np.inf)[0]
assert abs((film_energy + top_energy) / (G / 4) - 1) < 1e-7

# --- point charge: Bessel integral, image series, far law ----------------
for ea, eb in [(2.7, 1.0), (1.5, 4.0)]:
    integral = quad(lambda k: k * sheet_response(k, 1.0, ea, eb)
                    * j0(1.5 * k) * np.exp(-0.4 * k),
                    1e-9, 80, limit=500)[0] / (2 * np.pi)
    assert abs(integral / point_potential(1.5, 0.4, 1.0, ea, eb) - 1) < 1e-6
far_law = e2 / (2 * np.pi * e1**2 * 100.0**3)
assert abs(point_potential(100.0, 0.0, 1.0, e1, e2) / far_law - 1) < 2e-3

# --- worked example: inputs (rough typical values) -----------------------
nm, eps0, e = 1e-9, const.epsilon_0, const.e
MV_cm = 1e8                        # V/m in one MV/cm
k_film, k_air = 2.7, 1.0
h, period = 100 * nm, 400 * nm
number_density = 1e16              # elementary charges per m2
breakdown_field = 5 * MV_cm
barrier = 3.0 * e                  # metal-to-film electron barrier
leakage = 1e-9 * 1e4               # A/m2 near 1 MV/cm
air_minimum = 330.0                # V, least voltage for a discharge in air
skin, k_skin = 10 * nm, 4.5        # plasma-damaged top layer
burial = 5 * nm
lateral_ratio = 1.10               # lateral over normal permittivity
screening = 0.06 * nm              # in the metal

e1, e2 = k_film * eps0, k_air * eps0
sigma = number_density * e
q = 2 * np.pi / period
G = sheet_response(q, h, e1, e2)
mean_V, ripple_V = sigma * h / e1, sigma * G
film_share = e1 / np.tanh(q * h) / (e2 + e1 / np.tanh(q * h))
mean_field = sigma / e1
ripple_field = ripple_V * q / np.tanh(q * h)
peak_field = mean_field + ripple_field
air_field = q * ripple_V
energy = sigma**2 * G / 4

# for smooth sheet charge the peak film field is at the crest, just under
# the surface; close to a discrete charge the local field is far higher
X, Z = np.meshgrid(np.linspace(0, period, 81), np.linspace(0, h, 81))
field_z = mean_field + ripple_V * q * np.cosh(q * Z) / np.sinh(q * h) \
    * np.cos(q * X)
field_x = ripple_V * q * np.sinh(q * Z) / np.sinh(q * h) * np.sin(q * X)
assert abs(np.hypot(field_x, field_z).max() / peak_field - 1) < 1e-9
plain_film = [(h, e1, e1, 0.0, 1000)]
numeric_field, plain = 0.0, []
for wave in (0.0, q):
    z, phi, top = layered_solution(wave, plain_film, e2)
    numeric_field += sigma * (phi[top] - phi[top - 1]) / (z[top] - z[top - 1])
    plain.append(phi[top])
assert abs(numeric_field / peak_field - 1) < 2e-3
assert abs(sigma * plain[1] / ripple_V - 1) < 1e-4

# --- effects left out of the model ---------------------------------------
variants = {
    "damaged skin": ([(h - skin, e1, e1, 0.0, 900),
                      (skin, k_skin * eps0, k_skin * eps0, 0.0, 100)], False),
    "buried charge": ([(h - burial, e1, e1, 0.0, 950),
                       (burial, e1, e1, 0.0, 50)], True),
    "anisotropic film": ([(h, e1, lateral_ratio * e1, 0.0, 1000)], False),
    "metal screening": ([(20 * screening, eps0, eps0, 1 / screening, 400),
                         (h, e1, e1, 0.0, 1000)], False),
}
changes = {}
for name, (film, buried) in variants.items():
    changes[name] = []
    for wave, reference in zip((0.0, q), plain):
        z, phi, top = layered_solution(wave, film, e2, buried)
        changes[name].append(100 * (phi[top] / reference - 1))


def granular_rms(s):
    return e / eps0 * np.sqrt(
        number_density * variance_per_density(s, h, k_film, k_air))


# random independent charges in a disc, potential 5 nm above its centre
rng = np.random.default_rng(7)
disc, samples = 500.0, 3000        # disc radius in nm
radius_table = np.linspace(0, disc, 5001)
potential_table = point_potential(radius_table, 5.0, 100.0, k_film, k_air)
sums = np.empty(samples)
mean_count = number_density * nm**2 * np.pi * disc**2
for i in range(samples):
    radii = disc * np.sqrt(rng.random(rng.poisson(mean_count)))
    sums[i] = np.interp(radii, radius_table, potential_table).sum()
sampled_rms = e / (eps0 * nm) * sums.std()
rms_5, rms_20 = granular_rms(5 * nm), granular_rms(20 * nm)
# sampling error of the variance is near 3 percent
assert abs((sampled_rms / rms_5)**2 - 1) < 0.12

width = barrier / (e * peak_field)
assert width < h
tunnel_exponent = 2 * quad(lambda y: np.sqrt(max(
    2 * const.m_e * (barrier - e * peak_field * y), 0.0)) / const.hbar,
    0, width)[0]

# --- printed results -----------------------------------------------------
print(f"Largest relative error of G, finite elements: {worst_response:.1e}")
print(f"Relative error, two-dimensional pattern: {error_2d:.1e}")
print("INPUTS (rough typical values)")
print(f"Relative permittivity: film {k_film:.1f}, air {k_air:.1f}")
print(f"Film thickness: {h/nm:.0f} nm; charge period: {period/nm:.0f} nm")
print(f"Charge number density sigma0/e: {number_density*1e-4:.1e} cm^-2")
print("RESULTS")
print(f"sigma0: {sigma*100:.4f} uC/cm2")
print(f"q: {q*nm:.5f} nm^-1; qh: {q*h:.4f}; coth(qh): {1/np.tanh(q*h):.4f}")
print(f"G(q): {G*0.01:.2f} V per uC/cm2")
print(f"G(0)=h/e1: {h/e1*0.01:.2f} V per uC/cm2")
print(f"Mean potential: {mean_V:.3f} V")
print(f"Ripple amplitude: {ripple_V:.3f} V")
print(f"Crest potential: {mean_V+ripple_V:.3f} V")
print(f"Trough potential: {mean_V-ripple_V:.3f} V")
print(f"Ripple if film filled all space below: {sigma/(q*(e1+e2)):.3f} V")
print(f"Share of ripple flux entering film: {100*film_share:.1f} %")
print(f"Film field, mean part: {mean_field/MV_cm:.3f} MV/cm")
print(f"Film field, ripple part at crest: {ripple_field/MV_cm:.3f} MV/cm")
print(f"Peak film field (smooth charge): {peak_field/MV_cm:.3f} MV/cm")
print(f"Ripple field in air at surface: {air_field/MV_cm:.3f} MV/cm")
print(f"Ripple energy per area: {energy*1e3:.3f} mJ/m2")
print("RIPPLE AGAINST PERIOD (same sigma0)")
for length in (50, 100, 200, 400, 800, 1600, 6400):
    k = 2 * np.pi / (length * nm)
    print(f"Period {length} nm: qh {k*h:.3f}, ripple "
          f"{sigma*sheet_response(k, h, e1, e2):.3f} V")
print("NEGLECTED EFFECTS (inputs rough)")
print(f"Granular charge, potential std. dev. 5 nm above: {rms_5:.3f} V")
print(f"Same from random placement: {sampled_rms:.3f} V")
print(f"Granular charge, potential std. dev. 20 nm above: {rms_20:.3f} V")
print(f"Skin: {skin/nm:.0f} nm, relative permittivity {k_skin:.1f}")
print(f"Burial depth: {burial/nm:.0f} nm, uniformly filled")
print(f"Lateral/normal permittivity: {lateral_ratio:.2f}")
print(f"Metal screening length: {screening/nm:.2f} nm")
for name, (mean_change, ripple_change) in changes.items():
    print(f"Change by {name}: mean {mean_change:+.2f} %, "
          f"ripple {ripple_change:+.2f} %")
print(f"Breakdown field: {breakdown_field/MV_cm:.0f} MV/cm")
print(f"Peak field (smooth charge) / breakdown field: {peak_field/breakdown_field:.3f}")
print(f"Tunnel barrier: {barrier/e:.1f} eV; width: {width/nm:.1f} nm")
print(f"Tunnelling exponent (free mass): {tunnel_exponent:.0f}")
print(f"Least discharge voltage in air: {air_minimum:.0f} V")
print(f"Crest potential / that voltage: {(mean_V+ripple_V)/air_minimum:.3f}")
print(f"Leakage current density: {leakage*1e-4:.0e} A/cm2")
print(f"Time to drain sigma0 at that leakage: {sigma/leakage:.0f} s")
print("all assertions hold")
```

It prints:

```
Largest relative error of G, finite elements: 9.2e-07
Relative error, two-dimensional pattern: 8.8e-05
INPUTS (rough typical values)
Relative permittivity: film 2.7, air 1.0
Film thickness: 100 nm; charge period: 400 nm
Charge number density sigma0/e: 1.0e+12 cm^-2
RESULTS
sigma0: 0.1602 uC/cm2
q: 0.01571 nm^-1; qh: 1.5708; coth(qh): 1.0903
G(q): 18.23 V per uC/cm2
G(0)=h/e1: 41.83 V per uC/cm2
Mean potential: 6.702 V
Ripple amplitude: 2.921 V
Crest potential: 9.623 V
Trough potential: 3.781 V
Ripple if film filled all space below: 3.113 V
Share of ripple flux entering film: 74.6 %
Film field, mean part: 0.670 MV/cm
Film field, ripple part at crest: 0.500 MV/cm
Peak film field (smooth charge): 1.170 MV/cm
Ripple field in air at surface: 0.459 MV/cm
Ripple energy per area: 1.170 mJ/m2
RIPPLE AGAINST PERIOD (same sigma0)
Period 50 nm: qh 12.566, ripple 0.389 V
Period 100 nm: qh 6.283, ripple 0.778 V
Period 200 nm: qh 3.142, ripple 1.552 V
Period 400 nm: qh 1.571, ripple 2.921 V
Period 800 nm: qh 0.785, ripple 4.502 V
Period 1600 nm: qh 0.393, ripple 5.602 V
Period 6400 nm: qh 0.098, ripple 6.447 V
NEGLECTED EFFECTS (inputs rough)
Granular charge, potential std. dev. 5 nm above: 0.288 V
Same from random placement: 0.289 V
Granular charge, potential std. dev. 20 nm above: 0.197 V
Skin: 10 nm, relative permittivity 4.5
Burial depth: 5 nm, uniformly filled
Lateral/normal permittivity: 1.10
Metal screening length: 0.06 nm
Change by damaged skin: mean -4.00 %, ripple -10.05 %
Change by buried charge: mean -2.50 %, ripple -4.18 %
Change by anisotropic film: mean +0.00 %, ripple -2.62 %
Change by metal screening: mean +0.16 %, ripple +0.03 %
Breakdown field: 5 MV/cm
Peak field (smooth charge) / breakdown field: 0.234
Tunnel barrier: 3.0 eV; width: 25.6 nm
Tunnelling exponent (free mass): 303
Least discharge voltage in air: 330 V
Crest potential / that voltage: 0.029
Leakage current density: 1e-09 A/cm2
Time to drain sigma0 at that leakage: 160 s
all assertions hold
```
